# The field that removes a 4.5 eV metal-vacuum barrier: test program

```python
# Result under test: the field that pulls the top of an image-lowered
# metal-vacuum barrier down to the Fermi level is F0 = phi^2 / C,
# with phi the work function (eV) and C = e^2/(4 pi eps0) (eV nm).
# Barrier for an electron: V(z) = phi - C/(4 z) - F z, zero at the Fermi level,
# z = distance from the image plane (nm), F = surface field (V/nm).
# The program also sizes effects left out of this classical estimate.
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq, minimize_scalar
from scipy.special import ellipkm1

COULOMB = sc.e / (4 * np.pi * sc.epsilon_0) * 1e9           # eV nm
KINETIC = sc.hbar**2 / (2 * sc.m_e * sc.e) * 1e18           # hbar^2/2m, eV nm^2
BOHR = sc.physical_constants["Bohr radius"][0] * 1e9        # nm
WORK = 4.5             # eV, rough value for tungsten
DEPTH = 10.0           # eV, rounded depth of a free-electron band
RADIUS = 50.0          # nm, tip radius
TEMPERATURE = 300.0    # K
KT = sc.k * TEMPERATURE / sc.e                              # eV


# ---- image energy from the charge induced on a grounded plane ----
def induced_density(rho, height):
    """Induced surface charge per unit area for a unit charge at height."""
    return -height / (2 * np.pi * (rho**2 + height**2) ** 1.5)


def plane_potential(rho0, height):
    """Potential of the induced charge at a point of the plane (ring sum)."""
    def ring(rho):
        complement = ((rho - rho0) / (rho + rho0)) ** 2
        return (4 * rho * induced_density(rho, height)
                * ellipkm1(complement) / (rho + rho0))
    return quad(ring, 0, rho0)[0] + quad(ring, rho0, 2 * rho0)[0] \
        + quad(ring, 2 * rho0, np.inf)[0]


for rho0 in (0.5, 1.7):
    direct = 1 / np.hypot(rho0, 0.8)
    assert abs(plane_potential(rho0, 0.8) + direct) < 1e-5 * direct


def pull(height):
    """Attraction between a unit charge and its induced charge."""
    def ring(s):
        rho = s * height
        return (-2 * np.pi * rho * induced_density(rho, height)
                * height / (rho**2 + height**2) ** 1.5 * height)
    return quad(ring, 0, np.inf)[0]


start = 0.3
escape_work = quad(lambda t: pull(start / t) * start / t**2, 0, 1)[0]
assert abs(escape_work - 1 / (4 * start)) < 1e-6


# ---- removal field by direct maximization of the barrier ----
def plane_image(z):
    return COULOMB / (4 * z)


def plane_drop(z, field):
    return field * z


def barrier_top(field, work=WORK, image=plane_image, drop=plane_drop):
    found = minimize_scalar(lambda z: -(work - image(z) - drop(z, field)),
                            bounds=(0.02, 3.0), method="bounded",
                            options={"xatol": 1e-10})
    return found.x, -found.fun


def removal_field(**model):
    return brentq(lambda f: barrier_top(f, **model)[1], 2.0, 40.0)


F0 = WORK**2 / COULOMB
F0_numeric = removal_field()
assert abs(F0_numeric / F0 - 1) < 1e-7
top_position = barrier_top(F0_numeric)[0]
assert abs(top_position - COULOMB / (2 * WORK)) < 1e-5
image_share = plane_image(top_position)
field_share = plane_drop(top_position, F0_numeric)
assert abs(image_share - field_share) < 1e-3
working_fields = (1.0, 3.0, 5.0, 7.0)
lowerings = [WORK - barrier_top(f)[1] for f in working_fields]
for f, lowering in zip(working_fields, lowerings):
    assert abs(lowering - np.sqrt(COULOMB * f)) < 1e-6
F_low, F_high = removal_field(work=4.4), removal_field(work=4.6)
log_slope = np.log(F_high / F_low) / np.log(4.6 / 4.4)
assert abs(log_slope - 2) < 1e-5


# ---- saturated image potential and spherical tip ----
def saturated_image(z):
    return COULOMB / (4 * z) * (1 - np.exp(-z / BOHR))


def sphere_image(z):
    return COULOMB * RADIUS / (2 * z * (2 * RADIUS + z))


def sphere_drop(z, field):
    return field * RADIUS * z / (RADIUS + z)


F_saturated = removal_field(image=saturated_image)
F_sphere = removal_field(image=sphere_image, drop=sphere_drop)
assert F0 < F_saturated < 1.3 * F0
assert F0 < F_sphere < 1.02 * F0


# ---- transmission from the Schroedinger equation ----
def potential(z, field):
    return WORK - COULOMB / (4 * z) - field * z


def transmission(field, energies):
    """Join the barrier to the flat band bottom and integrate inward."""
    energies = np.asarray(energies, dtype=float)
    n = len(energies)
    height = WORK + DEPTH
    z_metal = (height - np.sqrt(height**2 - field * COULOMB)) / (2 * field)
    z_far = (WORK + 60.0) / field
    k_far = np.sqrt((energies - potential(z_far, field)) / KINETIC)
    slope = COULOMB / (4 * z_far**2) - field
    k_change = -slope / (2 * KINETIC * k_far)
    first = np.concatenate([np.ones(n, complex),
                            1j * k_far - k_change / (2 * k_far)])

    def wave(z, y):
        return np.concatenate(
            [y[n:], (potential(z, field) - energies) / KINETIC * y[:n]])

    end = solve_ivp(wave, (z_far, z_metal), first, method="DOP853",
                    rtol=1e-9, atol=1e-11).y[:, -1]
    k_in = np.sqrt((energies + DEPTH) / KINETIC)
    incoming = (end[:n] + end[n:] / (1j * k_in)) / 2
    reflected = (end[:n] - end[n:] / (1j * k_in)) / 2
    passed = k_far / (k_in * abs(incoming) ** 2)
    returned = abs(reflected / incoming) ** 2
    assert np.max(abs(passed + returned - 1)) < 1e-5
    return passed


def wkb_exponent(field):
    root = np.sqrt(WORK**2 - field * COULOMB)
    inner, outer = (WORK - root) / (2 * field), (WORK + root) / (2 * field)
    return 2 * quad(lambda z: np.sqrt(max(potential(z, field), 0) / KINETIC),
                    inner, outer)[0]


wkb_field = 4.0
wave_log = np.log(transmission(wkb_field, [0.0])[0])
wkb_log = -wkb_exponent(wkb_field)
# WKB omits a prefactor of order one, so the logarithms may differ by about 1
assert abs(wave_log - wkb_log) < 1.0
fractions = (0.5, 0.9, 1.0, 1.1)
passing = [transmission(x * F0, [0.0])[0] for x in fractions]
assert np.all(np.diff(passing) > 0)
assert passing[3] / passing[1] < 2.0      # no jump at the removal field
assert 0.2 < passing[2] < 0.95            # reflection persists there

# ---- emitted current density of a free-electron metal ----
SUPPLY = sc.m_e * sc.e**3 / (2 * np.pi**2 * sc.hbar**3)     # A/m^2/eV^2
k_fermi = np.sqrt(2 * sc.m_e * DEPTH * sc.e) / sc.hbar
angle_part = quad(lambda a: np.cos(a) * np.sin(a), 0, np.pi / 2)[0]
speed_part = quad(lambda x: x**3, 0, 1)[0] * k_fermi**4 * sc.hbar / sc.m_e
sphere_flux = sc.e * 2 / (2 * np.pi) ** 3 * 2 * np.pi * angle_part * speed_part
supply_flux = SUPPLY * quad(lambda w: -w, -DEPTH, 0)[0]
assert abs(supply_flux / sphere_flux - 1) < 1e-8


def energy_grid(counts):
    edges = (-DEPTH, -20 * KT, 0.0, 20 * KT)
    nodes, weights = [], []
    for low, high, count in zip(edges[:-1], edges[1:], counts):
        x, w = np.polynomial.legendre.leggauss(count)
        nodes.append(low + (high - low) * (x + 1) / 2)
        weights.append(w * (high - low) / 2)
    return np.concatenate(nodes), np.concatenate(weights)


def current_density(field, counts=(40, 12, 12)):
    """Current density in A/m^2 at zero temperature and at 300 K."""
    energies, weights = energy_grid(counts)
    passed = transmission(field, energies)
    cold = np.maximum(-energies, 0)
    warm = KT * np.logaddexp(0, -energies / KT)
    return (SUPPLY * np.sum(weights * passed * cold),
            SUPPLY * np.sum(weights * passed * warm))


J_half, J_half_warm = current_density(0.5 * F0)
J_full, J_full_warm = current_density(F0)
J_fine = current_density(F0, (56, 18, 18))[0]
assert abs(J_fine / J_full - 1) < 1e-3
assert 1 < J_half_warm / J_half < 1.05
assert 1 < J_full_warm / J_full < 1.05
J_REFERENCE = 1e12                                          # A/m^2
F_reference = brentq(
    lambda f: np.log(current_density(f)[0] / J_REFERENCE), 4.0, F0, xtol=1e-3)
assert F_reference < 0.8 * F0


# ---- space charge in a planar gap as long as the tip radius ----
def voltage_ratio(field, current):
    """Voltage needed to hold the surface field, over the empty-gap voltage."""
    length, field_si = RADIUS * 1e-9, field * 1e9
    speed = np.sqrt(2 * sc.e * field_si * length / sc.m_e)
    load = current * length / (sc.epsilon_0 * field_si * speed)
    s0 = 1e-10
    begin = [s0 + 4 * load * s0**1.5 / 3, 1 + 2 * load * np.sqrt(s0)]
    end = solve_ivp(lambda s, u: [u[1], load / np.sqrt(u[0])], (s0, 1), begin,
                    method="DOP853", rtol=1e-10, atol=1e-14).y[:, -1]
    assert abs(end[1] ** 2 / (1 + 4 * load * np.sqrt(end[0])) - 1) < 1e-5
    return end[0]


ratio_half = voltage_ratio(0.5 * F0, J_half)
ratio_full = voltage_ratio(F0, J_full)
assert ratio_full > 2 > ratio_half

# ---- Joule heating with rough constant values for tungsten ----
# Only resistive heat is counted. Replacing electrons emitted from below the
# Fermi level also heats the surface, by about 100 K for the cone at half field.
# The resistivity of tungsten grows with temperature. If it is proportional to
# temperature, neither shape below has a steady state at F0, so the rises
# at F0 belong to the constant-resistivity model only.
# A half-angle of 90 degrees means a flat body emitting from a hemispherical pit.
RESISTIVITY = 6e-8       # ohm m
HEAT_CAPACITY = 2.6e6    # J/(m^3 K)
CONDUCTIVITY = 170.0     # W/(m K)
RISE = 3000.0            # K, round rise that brings the metal near melting
HALF_ANGLE = 10.0        # degrees, half-angle of the conical shank
heating_time = HEAT_CAPACITY * RISE / (RESISTIVITY * J_full**2)
cooling_time = (RADIUS * 1e-9) ** 2 * HEAT_CAPACITY / CONDUCTIVITY
assert cooling_time < heating_time        # holds for constant resistivity


def steady_rise(current, apex_distance):
    """Joule rise at the narrow end of a cone, constant material values."""
    return (RESISTIVITY * current**2 * (apex_distance * 1e-9) ** 2
            / (2 * CONDUCTIVITY))


def heat_flow(x, state):
    """x = distance from apex / that of the narrow end; scaled heat and drop."""
    local_current = 1 / x**2
    return [local_current**2 * x**2, state[0] / x**2]


scaled_drop = solve_ivp(heat_flow, (1, 1e4), [0.0, 0.0], method="DOP853",
                        rtol=1e-9, atol=1e-12).y[1, -1]
cone_distance = RADIUS / np.sin(np.radians(HALF_ANGLE))     # nm
integrated_rise = (scaled_drop * RESISTIVITY * J_full**2
                   * (cone_distance * 1e-9) ** 2 / CONDUCTIVITY)
rise_cone = steady_rise(J_full, cone_distance)
rise_blunt = steady_rise(J_full, RADIUS)                    # half-angle 90 deg
rise_cone_half = steady_rise(J_half, cone_distance)
# the integration stops at 1e4 end distances, which omits about 2e-4 of the rise
assert abs(integrated_rise / rise_cone - 1) < 1e-3
assert rise_blunt < RISE < rise_cone
assert rise_cone_half < 100

print(f"work function: {WORK:.1f} eV")
print(f"Coulomb constant C: {COULOMB:.4f} eV nm")
print(f"removal field, formula: {F0:.3f} V/nm")
print(f"removal field, numerical barrier: {F0_numeric:.3f} V/nm")
print(f"removal field, converted: {F0 * 10:.1f} MV/cm")
print(f"position of top at removal: {top_position:.4f} nm")
print(f"position of top / Bohr radius: {top_position / BOHR:.2f}")
print(f"image share of lowering: {image_share:.3f} eV")
print(f"field share of lowering: {field_share:.3f} eV")
for f, lowering in zip(working_fields, lowerings):
    print(f"lowering at {f:.0f} V/nm: {lowering:.3f} eV")
print(f"removal field for 4.4 eV: {F_low:.2f} V/nm")
print(f"removal field for 4.6 eV: {F_high:.2f} V/nm")
print(f"power of work function in removal field: {log_slope:.4f}")
print(f"saturation length of image: {BOHR:.4f} nm")
print(f"removal field, saturated image: {F_saturated:.2f} V/nm")
print(f"change by saturation: {100 * (F_saturated / F0 - 1):.1f} %")
print(f"tip radius: {RADIUS:.0f} nm")
print(f"removal field, spherical tip: {F_sphere:.3f} V/nm")
print(f"change by curvature: {100 * (F_sphere / F0 - 1):.2f} %")
print(f"band depth: {DEPTH:.0f} eV")
print(f"ln transmission at {wkb_field:.0f} V/nm, wave: {wave_log:.2f}")
print(f"ln transmission at {wkb_field:.0f} V/nm, WKB: {wkb_log:.2f}")
for x, p in zip(fractions, passing):
    print(f"Fermi-level transmission at {x:.1f} F0: {p:.4f}")
print(f"half the removal field: {0.5 * F0:.2f} V/nm")
print(f"current density at half field, 0 K: {J_half / 1e4:.2e} A/cm2")
print(f"current density at F0, 0 K: {J_full / 1e4:.2e} A/cm2")
print(f"thermal energy at {TEMPERATURE:.0f} K: {KT:.4f} eV")
print(f"300 K gain at half field: {100 * (J_half_warm / J_half - 1):.2f} %")
print(f"300 K gain at F0: {100 * (J_full_warm / J_full - 1):.2f} %")
print(f"reference current density: {J_REFERENCE / 1e4:.0e} A/cm2")
print(f"field giving the reference current: {F_reference:.2f} V/nm")
print(f"that field / removal field: {F_reference / F0:.2f}")
print(f"space-charge voltage factor, half field: {ratio_half:.3f}")
print(f"space-charge voltage factor, F0: {ratio_full:.2f}")
print(f"rough resistivity: {RESISTIVITY:.0e} ohm m")
print(f"rough heat capacity: {HEAT_CAPACITY:.1e} J/(m3 K)")
print(f"rough thermal conductivity: {CONDUCTIVITY:.0f} W/(m K)")
print(f"constant-resistivity time to heat by {RISE:.0f} K at F0: {heating_time * 1e12:.0f} ps")
print(f"heat diffusion time over tip radius: {cooling_time * 1e12:.0f} ps")
print(f"cone half-angle: {HALF_ANGLE:.0f} degrees")
print(f"apex distance of narrow end: {cone_distance:.0f} nm")
print(f"constant-resistivity Joule rise at F0, cone: {rise_cone:.1e} K")
print(f"constant-resistivity Joule rise at F0, pit: {rise_blunt:.1e} K")
print(f"Joule part of rise at half field, cone: {rise_cone_half:.1e} K")
print("no test failed")
```

Printed output:

```
work function: 4.5 eV
Coulomb constant C: 1.4400 eV nm
removal field, formula: 14.063 V/nm
removal field, numerical barrier: 14.063 V/nm
removal field, converted: 140.6 MV/cm
position of top at removal: 0.1600 nm
position of top / Bohr radius: 3.02
image share of lowering: 2.250 eV
field share of lowering: 2.250 eV
lowering at 1 V/nm: 1.200 eV
lowering at 3 V/nm: 2.078 eV
lowering at 5 V/nm: 2.683 eV
lowering at 7 V/nm: 3.175 eV
removal field for 4.4 eV: 13.44 V/nm
removal field for 4.6 eV: 14.69 V/nm
power of work function in removal field: 2.0000
saturation length of image: 0.0529 nm
removal field, saturated image: 15.14 V/nm
change by saturation: 7.7 %
tip radius: 50 nm
removal field, spherical tip: 14.130 V/nm
change by curvature: 0.48 %
band depth: 10 eV
ln transmission at 4 V/nm, wave: -10.81
ln transmission at 4 V/nm, WKB: -10.66
Fermi-level transmission at 0.5 F0: 0.0132
Fermi-level transmission at 0.9 F0: 0.2999
Fermi-level transmission at 1.0 F0: 0.3890
Fermi-level transmission at 1.1 F0: 0.4669
half the removal field: 7.03 V/nm
current density at half field, 0 K: 2.12e+07 A/cm2
current density at F0, 0 K: 3.79e+09 A/cm2
thermal energy at 300 K: 0.0259 eV
300 K gain at half field: 1.11 %
300 K gain at F0: 0.18 %
reference current density: 1e+08 A/cm2
field giving the reference current: 8.27 V/nm
that field / removal field: 0.59
space-charge voltage factor, half field: 1.020
space-charge voltage factor, F0: 2.09
rough resistivity: 6e-08 ohm m
rough heat capacity: 2.6e+06 J/(m3 K)
rough thermal conductivity: 170 W/(m K)
constant-resistivity time to heat by 3000 K at F0: 91 ps
heat diffusion time over tip radius: 38 ps
cone half-angle: 10 degrees
apex distance of narrow end: 288 nm
constant-resistivity Joule rise at F0, cone: 2.1e+04 K
constant-resistivity Joule rise at F0, pit: 6.3e+02 K
Joule part of rise at half field, cone: 6.6e-01 K
no test failed
```
